BONDING, NON-BONDING AND ANTIBONDING BANDS OF THE ROCKSALT p-d MODEL

Lecturer: Take ScN as a rocksalt crystal with cubic lattice constant a. Each Sc site carries five d orbitals at energy Ed, and each N site carries three p orbitals at energy Ep, with Δ = Ed − Ep > 0. The orbitals are orthonormal, and hopping joins nearest neighbours, which lie a/2 apart along the cube axes. An N s level, Es, is uncoupled and lies below all the other bands. Each orbital state holds two electrons.

Student: What are the hopping amplitudes?

Lecturer: There are two real, non-zero numbers: Vs for σ bonds and Vp for π bonds. Put a Sc atom at the origin and an N atom at +a/2 along an axis.
• p_x at +x couples to d(x²−y²) with (√3/2)Vs and to d(3z²−r²) with −Vs/2.
• p_y at +y couples to the same two orbitals with −(√3/2)Vs and −Vs/2.
• p_z at +z couples to d(3z²−r²) with Vs and not to d(x²−y²).
• p_y at +x and p_x at +y couple to d(xy) with Vp. Cyclic exchange of the axes gives d(yz) and d(zx).
For the N atom on the opposite side every amplitude changes sign, because p is odd and d is even under inversion.

Student: And the claim?

Lecturer: It has four parts.
1. At each wavevector k there are three numbers λ_n(k) ≥ 0, and each gives a bonding and an antibonding energy through (E − Ed)(E − Ep) = λ_n(k). Two further d bands are flat at Ed.
2. The coupling vanishes at Γ and X. At every other k all three λ_n are positive.
3. The zone average of λ_1 + λ_2 + λ_3 is 6(Vs² + 2Vp²).
4. The energy gained from the coupling reaches its maximum at eight valence electrons per formula unit.


FIRST DERIVATION: BLOCH SUMS AND A 5 × 3 COUPLING MATRIX

Lecturer: Form Bloch sums with the phase exp(ik·r) taken at the actual position r of each orbital. Write θx = kx a/2 and Sx = sin θx, and likewise for y and z. Two opposite N neighbours along x contribute

V[exp(iθx) − exp(−iθx)] = 2iV Sx.

The d-p block of the Hamiltonian is therefore T = 2iA, where A is real. Its columns are p_x, p_y, p_z and its rows are

d(xy): Vp Sy, Vp Sx, 0
d(yz): 0, Vp Sz, Vp Sy
d(zx): Vp Sz, 0, Vp Sx
d(x²−y²): (√3/2)Vs Sx, −(√3/2)Vs Sy, 0
d(3z²−r²): −Vs Sx/2, −Vs Sy/2, Vs Sz

Student: I would now eliminate the d amplitudes by dividing by E − Ed. Doesn't that lose any state sitting at Ed?

Lecturer: It can, so we don't divide. Define the 3 × 3 matrix M = T†T = 4AᵀA. Multiplying the columns gives

M_xx = 4[Vs² Sx² + Vp²(Sy² + Sz²)],
M_xy = (4Vp² − 2Vs²) Sx Sy,

and the other entries follow by exchanging axes. M is real, symmetric and non-negative. Let u_n be its orthonormal eigenvectors and λ_n its eigenvalues.

For λ_n > 0, put v_n = T u_n/√λ_n. These d vectors are orthonormal, since (T u_m)†(T u_n) = u_m†M u_n. Also T†v_n = √λ_n u_n. So u_n and v_n form a closed pair with the Hamiltonian

[ Ep √λ_n ]
[ √λ_n Ed ]

Its determinant condition is (E − Ed)(E − Ep) = λ_n, with the roots

E± = (Ed + Ep)/2 ± √(Δ²/4 + λ_n).

Student: That accounts for six states when all three λ_n are positive. There are eight orbitals.

Lecturer: The five-dimensional d space contains three vectors v_n. The two directions orthogonal to them satisfy T†d = 0, so they are eigenstates at Ed. That gives three bonding, three antibonding and two flat bands.

Student: Perhaps one λ_n is zero along a whole line or plane. Then your counting would change there.

Lecturer: Test it. Suppose T p = 0 for some p amplitudes, with Sx ≠ 0. The d(xy) row gives Sy p_x + Sx p_y = 0. The last two rows together give Sx p_x = Sy p_y = Sz p_z. Multiply the first relation by Sy and replace Sy p_y by Sx p_x. The result is (Sx² + Sy²) p_x = 0, so p_x = 0. The d(xy) and d(zx) rows then give p_y = p_z = 0. The same argument works if Sy or Sz is the non-zero sine. A zero λ_n thus requires Sx = Sy = Sz = 0.

Student: Which wavevectors are those?

Lecturer: Those with k = (2π/a)(l, m, n) and l, m, n integers. The reciprocal lattice vectors of the fcc lattice are the triples that are all even or all odd. The remaining triples are equivalent to (1, 0, 0), (0, 1, 0) or (0, 0, 1). So the zeros are Γ and the three X points. There M = 0, and the spectrum is three states at Ep and five at Ed, which agrees with the roots for λ_n = 0.

Student: I don't trust that. At Γ the cancellation comes from odd p meeting even d. The point L also goes into itself under inversion, up to a reciprocal lattice vector. Why is there no cancellation at L?

Lecturer: Look at the phases. At L, k = (π/a)(1, 1, 1), so the two opposite neighbours carry the phases i and −i. The hopping signs are also opposite, and the contributions add to 2iV. At Γ both phases are 1, and at X they are equal in pairs, so the contributions cancel. At L all three sines equal 1, and M has equal diagonal entries and equal off-diagonal entries. The direction (1, 1, 1) gives λ = 16Vp², and the two directions orthogonal to it give λ = 6Vs² + 4Vp².

Student: Could I see numbers?

Lecturer: For a model, with assumed parameters that are not data for ScN, take Δ = 3 eV, Vs = 1.6 eV and Vp = 0.8 eV, and measure energies from Ep. At L the single value is λ = 10.2 eV², with a bonding level at −2.03 eV and an antibonding level at 5.03 eV. The double value is λ = 17.9 eV², with levels at −2.99 eV and 5.99 eV.

Student: Next, the zone average.

Lecturer: The trace of M is

λ_1 + λ_2 + λ_3 = 4(Vs² + 2Vp²)(Sx² + Sy² + Sz²).

Here Sx² = [1 − cos(kx a)]/2. A displacement by a along x is a lattice vector, so the cosine averages to zero over the zone. Each squared sine averages to 1/2, and the sum to 3/2. The result is 6(Vs² + 2Vp²), which is 23.0 eV² in the model.

Student: Now the electron count. Every electron placed in a level with negative energy lowers the total energy, and the zero of energy is arbitrary. What does "optimal" mean?

Lecturer: Compare equal electron numbers. Let G(n) be the lowest band energy of n electrons per formula unit with the hopping switched off, minus the lowest band energy with it switched on. A shift of the zero of energy cancels in G.

The first two electrons fill the s level, and G stays at zero. The next six go into bonding states. Each of these lies below Ep, except at Γ and X, while its uncoupled counterpart lies at Ep. So G rises until n = 8, where

G(8) = 2 ⟨Σ_n [√(Δ²/4 + λ_n) − Δ/2]⟩,

with ⟨ ⟩ the zone average. The next four electrons enter the flat bands at Ed, and their counterparts also lie at Ed, so G does not change. From n = 12 on, electrons enter antibonding states above Ed, and G falls. At n = 18 everything is full. The trace of the Hamiltonian does not depend on the hopping, so G(18) = 0.

Student: Then ten electrons do as well as eight!

Lecturer: In G, yes. The maximum is a plateau from 8 to 12, and eight is the smallest number that reaches it. ScN has three valence electrons from Sc and five from N, so it sits at the lower edge of the plateau. In the model the highest filled energy is then Ep, at Γ and X, and the lowest empty energy is Ed. The model is a semiconductor with gap Δ.

Student: Does the average of λ tell me anything about G(8)?

Lecturer: It gives a bound. The square root is concave, so its average over the zone and the three values of n is at most the square root of the average. The average of a single λ_n is 2(Vs² + 2Vp²). Hence

G(8) ≤ 6[√(Δ²/4 + 2Vs² + 4Vp²) − Δ/2].

With the assumed parameters the gain is at most 9.91 eV per formula unit.


SECOND DERIVATION: SQUARING THE HAMILTONIAN IN REAL SPACE

Student: All of that hangs on one matrix. If you made an error in it, everything falls together.

Lecturer: Then drop it and keep the hopping list. Take a finite crystal with periodic boundaries. Let V be the hopping operator, and let τ be +1 on d orbitals and −1 on p orbitals. Measured from the midpoint (Ed + Ep)/2, the Hamiltonian is

K = (Δ/2)τ + V.

V turns p into d and d into p, so τV = −Vτ. In K² the cross terms cancel:

K² = Δ²/4 + V².

V² commutes with K, with τ and with the lattice translations. In a common eigenstate let V² = λ and K = ε = E − (Ed + Ep)/2. Then ε² − Δ²/4 = λ. The left side factorises into (ε − Δ/2)(ε + Δ/2), so (E − Ed)(E − Ep) = λ.

Student: This gives a relation between energies. It doesn't say how many bands have which sign.

Lecturer: Traces do the counting. At fixed k there are eight states. In an eigenspace of V² with λ > 0, V has an inverse, and

Tr τ = Tr(VτV⁻¹) = −Tr τ = 0.

That eigenspace has as many d as p dimensions. By the same sign change Tr V = −Tr V = 0, so Tr K = 0 there. The energies +√(Δ²/4 + λ) and −√(Δ²/4 + λ) occur equally often.

Over all eight states Tr τ = 5 − 3 = 2. This excess must come from λ = 0, where V annihilates the states. The number of such d states minus the number of such p states is therefore 2 at every k. The d states among them lie at Ed. If no p state is annihilated, there are three pairs and two flat states.

Student: And when is a p state annihilated? Please don't bring the sines back.

Lecturer: Treat the p amplitudes on the N sites as a vector field. For a Sc site define ∂_x p_j as p_j on the N neighbour at +x minus p_j on the one at −x, and similarly for y and z. Applying V gives the d amplitudes

d(xy): Vp(∂_y p_x + ∂_x p_y), and cyclically,
d(x²−y²): (√3/2)Vs(∂_x p_x − ∂_y p_y),
d(3z²−r²): (Vs/2)(2∂_z p_z − ∂_x p_x − ∂_y p_y).

The amplitudes can be taken real, since V is real. Suppose all five vanish on every Sc site. The last two lines give ∂_x p_x = ∂_y p_y = ∂_z p_z = D. Now square the three shear expressions ∂_i p_j + ∂_j p_i with i < j, and sum over all Sc sites. The cross terms are 2Σ(∂_i p_j)(∂_j p_i).

Student: Those can be negative, so the squares prove nothing yet.

Lecturer: Sum by parts twice. With periodic boundaries the differences can be moved from one factor to the other, and they commute, so

Σ(∂_i p_j)(∂_j p_i) = Σ(∂_i p_i)(∂_j p_j) = ΣD².

There are three pairs i < j, so the vanishing sum of squares becomes

0 = Σ[ Σ_(i≠j) (∂_i p_j)² + 6D² ].

Every term is non-negative, so every difference ∂_i p_j is zero. Each p amplitude then repeats after a step a along each cube axis.

Student: So the field must be uniform?

Lecturer: Not quite. The fcc lattice of N sites splits into four simple cubic lattices with spacing a, and each can carry its own constant. A Bloch state with this period has kx a, ky a and kz a equal to multiples of 2π. Up to reciprocal lattice vectors these are Γ and the three X points. Conversely, every field with this period has zero differences, so V annihilates it. At each of these four wavevectors all three p states decouple, and by the count of two the d states annihilated number five. Elsewhere no p state is annihilated.

Student: Now the average, without integrating over the zone.

Lecturer: The sum of λ_n over n and k is the trace of V² over the p orbitals. For one orbital p_x, the diagonal element of V² is the sum of its squared hoppings. The two neighbours along x give (3/4 + 1/4)Vs² each, and the four along y and z give Vp² each. The total is 2Vs² + 4Vp². Three p orbitals per cell give 6(Vs² + 2Vp²), and dividing the full trace by the number of wavevectors, which equals the number of cells, yields this value as the zone average.

Student: And eight electrons?

Lecturer: Turn the hopping on gradually: K(g) = (Δ/2)τ + gV, with g running from 0 to 1. Since τ and V anticommute,

K(g)V + V K(g) = 2gV².

Take the expectation value in a normalised eigenstate of K(g) with energy ε and V² = λ. This gives ε⟨V⟩ = gλ. By the Hellmann–Feynman theorem dε/dg = ⟨V⟩, so

dε/dg = gλ/ε.

Levels that start at −Δ/2 with λ > 0 move down, and levels that start at +Δ/2 with λ > 0 move up. Levels with λ = 0 stay. No level enters the gap, because ε² = Δ²/4 + g²λ.

Student: So the best filling takes all levels that go down and none that go up.

Lecturer: Yes. Three levels per cell go down, apart from those at Γ and X, which stay. They hold six electrons, and the s level holds two. The total is eight. Adding up to four electrons in the two unmoved d levels changes nothing, and further electrons enter rising levels and reduce the gain. This is the same plateau from 8 to 12.


WHAT EACH ROUTE ASSUMES

Student: Both routes begin from the same model. What do they share, and where do they differ?

Lecturer: They share orthonormal orbitals, one energy Ed for all five d orbitals, one energy Ep for the p orbitals, Δ > 0, and nearest-neighbour p-d hopping with Vs and Vp non-zero. For the filling they share independent electrons, two per orbital state, and an uncoupled s level below the other bands.

The first route needs translation symmetry from its first step, because it builds T from Bloch sums. In return it gives the explicit matrix M, and so λ_n at any chosen k.

The second route obtains (E − Ed)(E − Ep) = λ from τV = −Vτ and the uniform site energies. That step would survive if the hoppings varied from bond to bond, with λ an eigenvalue of V². The positions of the zeros need more: the rocksalt geometry, equal hoppings on equivalent bonds, and periodic boundaries for the summation by parts. Translation symmetry enters when the states are labelled by k.

Student: And if I add direct d-d hopping?

Lecturer: Then V no longer anticommutes with τ, and the second route loses its first step. In the first route the d block is no longer Ed times the unit matrix, so the pairs u_n, v_n need not close. Neither derivation then establishes the flat bands.